# How the Back Contact Sets the Saturation Current of a Finite Base: test program

```python
"""
Result under test: minority electrons diffusing in a p-type neutral base of
width W carry the saturation current density
    J0 = J_long * F,   J_long = q D n_eq / L,   L = sqrt(D tau),
    F = (s + t)/(1 + s t),   t = tanh(W/L),   s = S L / D.
S is the surface recombination velocity at the back. S = infinity (excess
density zero) gives F = coth(W/L); S = 0 (reflecting) gives F = tanh(W/L).
D: electron diffusivity, tau: lifetime, n_eq: equilibrium electron density.
Lengths are in cm, densities in cm^-3, current densities in A/cm^2.
The independent side is a finite-volume solution for the total density.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson
from scipy.linalg import solve_banded

q = const.e
INF = np.inf


def factor(width_over_L, s):
    """Derived multiplier of the long-base saturation current."""
    t = np.tanh(width_over_L)
    return 1 / t if np.isinf(s) else (s + t) / (1 + s * t)


def profile(y_total, s, depth):
    """Derived excess density over its junction value; depth = x/L."""
    y = y_total - depth
    if np.isinf(s):
        return np.sinh(y) / np.sinh(y_total)
    return ((np.cosh(y) + s * np.sinh(y))
            / (np.cosh(y_total) + s * np.sinh(y_total)))


def solve_base(width, D, tau, S, n_eq, v, cells=3000):
    """Total density, junction flux and back flux; v = bias / (kT/q)."""
    h = width / cells
    a = h * h / (D * tau)
    band = np.zeros((3, cells + 1))
    rhs = np.full(cells + 1, -a * n_eq)
    band[0, 2:] = 1.0
    band[1, :] = -(2 + a)
    band[2, :-1] = 1.0
    band[1, 0] = 1.0
    rhs[0] = n_eq * np.exp(v)
    if np.isinf(S):
        band[1, -1], band[2, -2], rhs[-1] = 1.0, 0.0, n_eq
    else:
        loss = a / 2 + S * h / D
        band[1, -1], rhs[-1] = -(1 + loss), -loss * n_eq
    n = solve_banded((1, 1), band, rhs)
    front = D * (n[0] - n[1]) / h + h / 2 * (n[0] - n_eq) / tau
    if np.isinf(S):
        back = D * (n[-2] - n[-1]) / h
    else:
        back = S * (n[-1] - n_eq)
    return n, front, back


# Rough typical values for a silicon photodiode in the dark
T = 300.0
V_T = const.k * T / q
n_i = 1.0e10
N_A = 1.0e15
N_D = 1.0e19
mu_n, mu_p = 1350.0, 450.0
tau = 10e-6
W = 100e-4
V_f, V_r = 0.45, -5.0
D = mu_n * V_T
L = np.sqrt(D * tau)
n_eq = n_i**2 / N_A
J_long = q * D * n_eq / L
v_diff = D / L
ratio = W / L


def numeric_factor(width, S, bias, D_=D, tau_=tau):
    flux = solve_base(width, D_, tau_, S, n_eq, bias / V_T)[1]
    scale = np.sqrt(D_ / tau_) * n_eq * np.expm1(bias / V_T)
    return flux / scale


# Factors against the numerical junction flux, forward and reverse
worst = 0.0
for bias in (V_f, V_r):
    for r in (0.3, ratio, 1.0, 2.5):
        for S in (0.0, 100.0, v_diff, 1e4, INF):
            got = numeric_factor(r * L, S, bias)
            want = factor(r, S / v_diff)
            worst = max(worst, abs(got / want - 1))
assert worst < 1e-5

# Named limits stated directly as coth and tanh
F_ohm_num = numeric_factor(W, INF, V_f)
F_ref_num = numeric_factor(W, 0.0, V_f)
F_ohm, F_ref = 1 / np.tanh(ratio), np.tanh(ratio)
assert abs(F_ohm_num / F_ohm - 1) < 1e-5
assert abs(F_ref_num / F_ref - 1) < 1e-5
assert abs(F_ohm_num * F_ref_num - 1) < 1e-5

# Density profile
profile_error = 0.0
for S in (0.0, 1e3, INF):
    n = solve_base(W, D, tau, S, n_eq, V_f / V_T)[0]
    depth = np.linspace(0, ratio, n.size)
    excess = (n - n_eq) / (n[0] - n_eq)
    gap = np.max(np.abs(excess - profile(ratio, S / v_diff, depth)))
    profile_error = max(profile_error, gap)
assert profile_error < 1e-5

# S = D/L imitates a semi-infinite base at every width
for r in (0.2, 0.7, 3.0):
    assert abs(numeric_factor(r * L, v_diff, V_f) - 1) < 1e-5

# Thick base: both contacts give the long-base current
for S in (0.0, INF):
    assert abs(numeric_factor(10 * L, S, V_f) - 1) < 1e-5

# Thin base: one limit forgets the lifetime, the other the diffusivity
thin = 0.05 * L
u0 = n_eq * np.expm1(V_f / V_T)
for scale in (1.0, 2.0):
    f_ohm = solve_base(thin, D, scale * tau, INF, n_eq, V_f / V_T)[1]
    f_ref = solve_base(thin, scale * D, tau, 0.0, n_eq, V_f / V_T)[1]
    assert abs(f_ohm / (D * u0 / thin) - 1) < 1e-3
    assert abs(f_ref / (thin * u0 / tau) - 1) < 1e-3

# Reflecting back: bulk recombination accounts for the whole current
bulk = quad(lambda z: profile(ratio, 0.0, z), 0, ratio)[0]
assert abs(bulk / F_ref_num - 1) < 1e-5

# Zero-excess contact: share of injected electrons that reaches it
_, front, back = solve_base(W, D, tau, INF, n_eq, V_f / V_T)
share = back / front
assert abs(share * np.cosh(ratio) - 1) < 1e-5

# Neglected effects for the same numbers
eps = 11.7 * const.epsilon_0 / 100
V_bi = V_T * np.log(N_A * N_D / n_i**2)


def depletion_width(bias):
    return np.sqrt(2 * eps * (V_bi - bias) / (q * N_A))


def depletion_current(bias):
    """Shockley-Read-Hall current, midgap level, equal lifetimes."""
    x = np.linspace(0, depletion_width(bias), 40001)
    potential = q * N_A * x**2 / (2 * eps)
    n = n_eq * np.exp((bias + potential) / V_T)
    p = N_A * np.exp(-potential / V_T)
    rate = n_i**2 * np.expm1(bias / V_T) / (tau * (n + p + 2 * n_i))
    return q * simpson(rate, x=x)


for bias in (V_f, V_r):
    cap = (q * n_i * abs(np.expm1(bias / (2 * V_T)))
           * depletion_width(bias) / (2 * tau))
    assert 0 < abs(depletion_current(bias)) < cap

boltz = np.expm1(V_f / V_T)
J_ohm, J_ref = J_long * F_ohm, J_long * F_ref
injection = u0 / N_A
drop = J_ohm * boltz * W / (q * mu_p * N_A)
D_emit, W_emit, narrowing = 2.0, 0.5e-4, 0.06
J_emit = (q * D_emit * n_i**2 * np.exp(narrowing / V_T)
          / (N_D * W_emit))
J_rec, J_gen = depletion_current(V_f), abs(depletion_current(V_r))
shrink = depletion_width(V_r) - depletion_width(V_f)
r_rev = (W - shrink) / L
peak = 2 * (V_bi - V_r) / depletion_width(V_r)
gap_0K = 1.2
T_hot = T + 10
heat = ((T_hot / T)**3
        * np.exp(gap_0K * q / const.k * (1 / T - 1 / T_hot)))


def show(label, value, unit="", fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("temperature", T, "K")
show("thermal voltage kT/q", V_T * 1e3, "mV")
show("intrinsic density (rough)", n_i, "cm^-3", ".1e")
show("base doping N_A", N_A, "cm^-3", ".1e")
show("electron mobility (rough)", mu_n, "cm2/Vs")
show("hole mobility (rough)", mu_p, "cm2/Vs")
show("electron lifetime", tau * 1e6, "us")
show("neutral base width W", W * 1e4, "um")
show("forward bias", V_f, "V")
show("electron diffusivity D", D, "cm2/s")
show("diffusion length L", L * 1e4, "um")
show("W/L", ratio)
show("equilibrium electron density", n_eq, "cm^-3", ".1e")
show("diffusion velocity D/L", v_diff, "cm/s")
show("coth(W/L)", F_ohm)
show("numerical factor, zero-excess contact", F_ohm_num, "", ".6f")
show("tanh(W/L)", F_ref)
show("numerical factor, reflecting back", F_ref_num, "", ".6f")
show("J0 long base", J_long * 1e12, "pA/cm2")
show("J0 zero-excess contact", J_ohm * 1e12, "pA/cm2")
show("J0 reflecting back", J_ref * 1e12, "pA/cm2")
show("ratio of the two finite-base J0", J_ohm / J_ref)
show("exp(qV/kT)-1 at forward bias", boltz)
show("forward J, long base", J_long * boltz * 1e3, "mA/cm2")
show("forward J, zero-excess contact", J_ohm * boltz * 1e3, "mA/cm2")
show("forward J, reflecting back", J_ref * boltz * 1e3, "mA/cm2")
show("share of electrons reaching contact", share)
for S in (10.0, 100.0, 1e3, 1e4, 1e7):
    show(f"factor F at S = {S:.0e} cm/s", factor(ratio, S / v_diff))
show("largest relative error of factor tests", worst, "", ".1e")
show("largest error of profile tests", profile_error, "", ".1e")
print("Neglected effects")
show("injection level n(0)/N_A", 100 * injection, "%", ".2g")
show("minority drift share, upper bound",
     100 * injection * mu_n / mu_p, "%", ".2g")
show("ohmic drop in base, upper bound", drop * 1e3, "mV", ".2g")
show("that drop over kT/q", 100 * drop / V_T, "%", ".2g")
show("emitter doping (rough)", N_D, "cm^-3", ".1e")
show("emitter thickness (rough)", W_emit * 1e4, "um")
show("emitter hole diffusivity (rough)", D_emit, "cm2/s")
show("emitter gap narrowing (rough)", narrowing, "eV")
show("emitter J0", J_emit * 1e12, "pA/cm2", ".2g")
show("emitter J0 over reflecting-back J0",
     100 * J_emit / J_ref, "%", ".2g")
show("depletion recombination over reflecting-back J (rough)",
     100 * J_rec / (J_ref * boltz), "%", ".2g")
show("reverse bias", V_r, "V")
show("depletion generation current", J_gen * 1e9, "nA/cm2", ".2g")
show("generation over zero-excess J0 (rough)", J_gen / J_ohm, "", ".2g")
show("loss of neutral width, forward to reverse (rough)",
     shrink * 1e4, "um", ".2g")
show("coth(W/L) at reverse bias (rough)", 1 / np.tanh(r_rev))
show("tanh(W/L) at reverse bias (rough)", np.tanh(r_rev))
show("peak field at reverse bias, depletion approximation",
     peak / 1e6, "MV/cm", ".2g")
show("growth of ni^2 for a 10 K rise (rough)", heat, "times", ".2g")
print("checks complete")
```

Output:

```
temperature: 300 K
thermal voltage kT/q: 25.85 mV
intrinsic density (rough): 1.0e+10 cm^-3
base doping N_A: 1.0e+15 cm^-3
electron mobility (rough): 1350 cm2/Vs
hole mobility (rough): 450 cm2/Vs
electron lifetime: 10 us
neutral base width W: 100 um
forward bias: 0.45 V
electron diffusivity D: 34.9 cm2/s
diffusion length L: 186.8 um
W/L: 0.5353
equilibrium electron density: 1.0e+05 cm^-3
diffusion velocity D/L: 1868 cm/s
coth(W/L): 2.043
numerical factor, zero-excess contact: 2.043270
tanh(W/L): 0.4894
numerical factor, reflecting back: 0.489412
J0 long base: 29.93 pA/cm2
J0 zero-excess contact: 61.16 pA/cm2
J0 reflecting back: 14.65 pA/cm2
ratio of the two finite-base J0: 4.175
exp(qV/kT)-1 at forward bias: 3.628e+07
forward J, long base: 1.086 mA/cm2
forward J, zero-excess contact: 2.219 mA/cm2
forward J, reflecting back: 0.5315 mA/cm2
share of electrons reaching contact: 0.8721
factor F at S = 1e+01 cm/s: 0.4935
factor F at S = 1e+02 cm/s: 0.5291
factor F at S = 1e+03 cm/s: 0.812
factor F at S = 1e+04 cm/s: 1.614
factor F at S = 1e+07 cm/s: 2.043
largest relative error of factor tests: 8.9e-08
largest error of profile tests: 1.2e-09
Neglected effects
injection level n(0)/N_A: 0.36 %
minority drift share, upper bound: 1.1 %
ohmic drop in base, upper bound: 0.31 mV
that drop over kT/q: 1.2 %
emitter doping (rough): 1.0e+19 cm^-3
emitter thickness (rough): 0.5 um
emitter hole diffusivity (rough): 2 cm2/s
emitter gap narrowing (rough): 0.06 eV
emitter J0: 0.65 pA/cm2
emitter J0 over reflecting-back J0: 4.5 %
depletion recombination over reflecting-back J (rough): 1.7 %
reverse bias: -5 V
depletion generation current: 16 nA/cm2
generation over zero-excess J0 (rough): 2.6e+02
loss of neutral width, forward to reverse (rough): 2 um
coth(W/L) at reverse bias (rough): 2.079
tanh(W/L) at reverse bias (rough): 0.4811
peak field at reverse bias, depletion approximation: 0.042 MV/cm
growth of ni^2 for a 10 K rise (rough): 4.9 times
checks complete
```
